## Directional rate error of neighbour-triggered cell removal

A cell model of etching that removes each square cell a fixed delay after its first neighbour gives a plane front a speed that depends on its orientation relative to the grid. With the delay $h/F$, where $h$ is the cell width and $F$ the intended etch rate, the speeds are

$$
V_4(\mathbf n)=F\max(|n_x|,|n_y|),\qquad V_8(\mathbf n)=F\,(|n_x|+|n_y|)
$$

for 4 and 8 neighbours. Neither expression contains $h$, so refinement does not remove the error. The derivation below proves both formulas, bounds the remaining effect of the cell width, and finds how far a change of the delays can reduce the error.

### 1. Premises and conventions

1. The topography is uniform along the third direction and is described in the $(x,y)$ plane. Square cells of width $h$ have centres $h\mathbf z$, with $\mathbf z=(i,j)$ and $i,j$ integers. The grid is unbounded.
2. The unit vector $\mathbf n=(n_x,n_y)$ is normal to the front and points into the material still to be removed, which is the direction of motion.
3. The intended etch rate $F>0$ is the same at all places, times and orientations. A plane front should therefore advance by $Ft$ along $\mathbf n$ in a time $t$.
4. At $t=0$ the removed cells are those whose centres lie in a half-plane:
$$
A_0=\{\mathbf z:\ \mathbf n\cdot\mathbf z\le 0\}.
$$
5. Every other cell is removed a time $\tau=h/F$ after the first removal among its neighbours. The neighbours of $\mathbf z$ are the cells $\mathbf z-\mathbf e$ with $\mathbf e$ in a set $N$. For 4 neighbours,
$$
N_4=\{(\pm1,0),(0,\pm1)\},
$$
and for 8 neighbours $N_8$ contains in addition the four diagonal steps $(\pm1,\pm1)$, with independent signs.

The delay is the same for all members of $N$, diagonal ones included. Section 6 replaces this premise by another.

### 2. From the removal rule to a set recursion

Let $T(\mathbf z)$ be the removal time of a cell, with $T=0$ in $A_0$. Outside $A_0$, premise 5 reads

$$
T(\mathbf z)=\tau+\min_{\mathbf e\in N}T(\mathbf z-\mathbf e).
$$

Go from a removed cell to the neighbour that triggered it, then to the neighbour that triggered that one, and so on. Each step back lowers the removal time by $\tau$. Since no removal time is negative, the chain ends after finitely many steps, and it can end only in $A_0$. All removal times are therefore integer multiples of $\tau$.

Let $A_k$ be the set of cells removed by the time $k\tau$. A cell outside $A_0$ satisfies $T(\mathbf z)\le(k+1)\tau$ precisely when at least one neighbour satisfies $T(\mathbf z-\mathbf e)\le k\tau$. Cells already in $A_k$ stay removed. Hence

$$
A_{k+1}=A_k\cup\{\mathbf z:\ \mathbf z-\mathbf e\in A_k\ \text{for some}\ \mathbf e\in N\}.
$$

### 3. A half-plane remains a half-plane

Define the largest advance along $\mathbf n$ that one neighbour step can give, in units of $h$:

$$
s(\mathbf n)=\max_{\mathbf e\in N}\mathbf n\cdot\mathbf e .
$$

This number is positive, because $N$ contains both signs of both axis steps and $\mathbf n$ is not zero. The claim is that

$$
A_k=\{\mathbf z:\ \mathbf n\cdot\mathbf z\le ks\}\qquad(k=0,1,2,\ldots).
$$

For $k=0$ this is premise 4. Suppose that it holds for some $k$. A cell has a neighbour in $A_k$ if and only if some $\mathbf e\in N$ obeys

$$
\mathbf n\cdot(\mathbf z-\mathbf e)\le ks
\quad\Longleftrightarrow\quad
\mathbf n\cdot\mathbf z\le ks+\mathbf n\cdot\mathbf e .
$$

Such an $\mathbf e$ exists if and only if the inequality holds for the step with the largest $\mathbf n\cdot\mathbf e$, that is, if $\mathbf n\cdot\mathbf z\le(k+1)s$. Since $s>0$, this condition also admits all cells of $A_k$. The union in the recursion is thus the half-plane with threshold $(k+1)s$, which completes the induction.

In each delay $h/F$ the threshold advances by the distance $hs$. The speed is the quotient,

$$
V(\mathbf n)=\frac{hs(\mathbf n)}{h/F}=F\,s(\mathbf n),
$$

and the cell width cancels.

It remains to evaluate the maximum. The four axis steps give $\pm n_x$ and $\pm n_y$, so

$$
s_4=\max(|n_x|,|n_y|).
$$

The diagonal steps give $\pm n_x\pm n_y$ with independent signs. The largest of these is $|n_x|+|n_y|$, which is at least as large as either axis value. Therefore

$$
s_8=|n_x|+|n_y|.
$$

These are the two stated speeds.

### 4. What refinement changes

A threshold can be shifted slightly without changing the set of cell centres below it when the possible values of $\mathbf n\cdot\mathbf z$ are spaced apart. The removal times of the cells define the speed without this ambiguity. Let $d=h\,\mathbf n\cdot\mathbf z>0$ be the depth of a cell centre below the initial plane. By Section 3, the cell is removed at the first $k$ with $khs\ge d$:

$$
T(\mathbf z)=\frac hF\left\lceil\frac{d}{hs}\right\rceil .
$$

The ceiling function exceeds its argument by less than one, so

$$
\frac{d}{sF}\le T(\mathbf z)<\frac{d}{sF}+\frac hF .
$$

Now fix a point $\mathbf x$ at the depth $D=\mathbf n\cdot\mathbf x>0$ and let $h\to0$. The centre of the cell that contains $\mathbf x$ is at most $h/\sqrt2$ away from it, so its depth tends to $D$. The bounds then force

$$
T\to\frac{D}{sF},
$$

whereas the intended arrival time is $D/F$. Refinement removes the rounding of the arrival time to whole delays. It leaves the factor $1/s$ untouched.

The same conclusion holds for the position. At a time $t$ the number of completed delays is $\lfloor Ft/h\rfloor$, and the threshold depth is $hs\lfloor Ft/h\rfloor$. This tends to $sFt$ as $h\to0$. The limiting position error is

$$
(s-1)Ft,
$$

which grows in proportion to time unless $s=1$. Halving the cell width halves the advance per removal step and also halves the time between steps, so their quotient is unchanged.

### 5. Sign, range and best common delay

Since $n_x^2+n_y^2=1$, the larger of the two squares lies between $1/2$ and $1$. This gives

$$
\frac1{\sqrt2}\le s_4\le1 .
$$

For 8 neighbours,

$$
s_8^2=1+2|n_xn_y|,\qquad 0\le2|n_xn_y|\le1,
$$

and therefore

$$
1\le s_8\le\sqrt2 .
$$

The 4-neighbour front is too slow, and the 8-neighbour front is too fast, for every normal that is not along a grid axis. Along the axes both speeds equal $F$. The extreme errors occur at $|n_x|=|n_y|$: the speed is 29.3 % too low with 4 neighbours and 41.4 % too high with 8.

The two rules have the same anisotropy apart from a rotation and a factor. Write $\mathbf n=(\cos\theta,\sin\theta)$. The components of $\mathbf n$ along axes turned by $\pi/4$ are $(\cos\theta+\sin\theta)/\sqrt2$ and $(\sin\theta-\cos\theta)/\sqrt2$. The larger of their magnitudes is $(|\cos\theta|+|\sin\theta|)/\sqrt2$, so

$$
s_8(\theta)=\sqrt2\,s_4(\theta-\pi/4).
$$

Suppose next that the common delay is changed to $h/(gF)$ with a constant $g>0$. Section 3 then gives the speed $gsF$. If $s$ covers the interval from $m$ to $M$, the largest relative error over all directions is

$$
E(g)=\max(gM-1,\ 1-gm).
$$

The first entry rises with $g$ and the second falls, so the minimum lies where they are equal:

$$
g=\frac{2}{M+m},\qquad E_{\min}=\frac{M-m}{M+m}.
$$

Both neighbourhoods have $M/m=\sqrt2$. For both,

$$
E_{\min}=\frac{\sqrt2-1}{\sqrt2+1}=3-2\sqrt2,
$$

or 17.2 %. A common delay can redistribute the error between directions, but it cannot make the largest relative error smaller than this value.

### 6. Delays proportional to the centre distance

Let premise 5 now be replaced by separate delays $\tau_{\mathbf e}>0$:

$$
T(\mathbf z)=\min_{\mathbf e\in N}\left[T(\mathbf z-\mathbf e)+\tau_{\mathbf e}\right]
\qquad(\mathbf z\notin A_0).
$$

The speed becomes

$$
V(\mathbf n)=\max_{\mathbf e\in N}\frac{h\,\mathbf n\cdot\mathbf e}{\tau_{\mathbf e}} ,
$$

as two bounds on the removal time show.

**Lower bound.** Trace the triggering neighbours back from $\mathbf z$. Each step lowers the removal time by at least the smallest delay, so the chain reaches a cell $\mathbf p\in A_0$ after finitely many steps $\mathbf e_1,\ldots,\mathbf e_m$. By the definition of $V$, each step satisfies $h\,\mathbf n\cdot\mathbf e_r\le V\tau_{\mathbf e_r}$. Because $\mathbf n\cdot\mathbf p\le0$,

$$
d=h\,\mathbf n\cdot\mathbf z\le h\,\mathbf n\cdot(\mathbf z-\mathbf p)
=\sum_{r=1}^m h\,\mathbf n\cdot\mathbf e_r
\le V\sum_{r=1}^m\tau_{\mathbf e_r}=V\,T(\mathbf z).
$$

**Upper bound.** Let $\mathbf e_*$ be a step that attains the maximum. Going back from $\mathbf z$ by repeated steps $\mathbf e_*$ reaches $A_0$ after at most $\lceil d/(h\,\mathbf n\cdot\mathbf e_*)\rceil$ steps. The cell is removed no later than this path allows, so

$$
T(\mathbf z)\le\tau_{\mathbf e_*}\left\lceil\frac{d}{h\,\mathbf n\cdot\mathbf e_*}\right\rceil
<\frac dV+\tau_{\mathbf e_*}.
$$

Together,

$$
\frac dV\le T(\mathbf z)<\frac dV+\tau_{\mathbf e_*}.
$$

With delays proportional to $h$, the difference between the bounds vanishes as $h\to0$, which proves the speed formula.

Now take 8 neighbours and let each delay be the centre distance divided by the rate, $\tau_{\mathbf e}=h|\mathbf e|/F$. Axis neighbours have the delay $h/F$ and diagonal neighbours $\sqrt2\,h/F$. The speed is

$$
V_{\mathrm d}(\mathbf n)=F\max_{\mathbf e\in N_8}\frac{\mathbf n\cdot\mathbf e}{|\mathbf e|}
=F\max\left(|n_x|,\ |n_y|,\ \frac{|n_x|+|n_y|}{\sqrt2}\right).
$$

Each quotient is the cosine of the angle between $\mathbf n$ and a neighbour direction. These directions are $\pi/4$ apart, so the nearest one is at most $\pi/8$ away, and

$$
\cos(\pi/8)\le\frac{V_{\mathrm d}}F\le1 .
$$

The largest deficit is 7.61 %. It too is independent of the cell width. Multiplying all delays by a common factor can balance the error as in Section 5, with $M=1$ and $m=\cos(\pi/8)$. The smallest attainable worst error is then

$$
\frac{1-\cos(\pi/8)}{1+\cos(\pi/8)}=\tan^2(\pi/16),
$$

or 3.96 %.

### 7. Illustration: H₃PO₄ stripping of Si₃N₄ on a tilted sidewall

Consider a model Si₃N₄ film of thickness $D=$ 30 nm, measured along its normal, on a long plane sidewall inclined by 60° to the wafer plane. The H₃PO₄ solution reaches the whole film surface at $t=0$. The assumed etch rate is $F=$ 0.1 nm/s, independent of direction. The grid axes are parallel and perpendicular to the wafer plane.

The normal of the sidewall makes the same angle of 60° with the vertical. Its components have the magnitudes

- $|n_x|=\sin($60°$)=$ 0.866,
- $|n_y|=\cos($60°$)=$ 0.500.

Hence $s_4=$ 0.866 and $s_8=$ 1.37. The intended clearing time is $D/F=$ 300 s.

The film is cleared when all its cells, which have depths $0<d\le D$, are removed. A number $K$ of delays suffices if $Khs\ge D$. It is also necessary here. The ratio $|n_x|/|n_y|=\sqrt3$ is irrational, so the values $\mathbf n\cdot\mathbf z$ are dense on the real line, and any interval of depths $Khs<d\le D$ contains cell centres. Thus

$$
K=\left\lceil\frac{D}{hs}\right\rceil,\qquad t_{\mathrm{clear}}=K\,\frac hF .
$$

The clearing times for three cell widths, and their limits $D/(sF)$, are:

| Cell width (nm) | $K$, 4 neighbours | Clearing time (s), 4 neighbours | $K$, 8 neighbours | Clearing time (s), 8 neighbours |
|---|---:|---:|---:|---:|
| 2 | 18 | 360.0 | 11 | 220.0 |
| 0.5 | 70 | 350.0 | 44 | 220.0 |
| 0.125 | 278 | 347.5 | 176 | 220.0 |
| $h\to0$ | – | 346.4 | – | 219.6 |

In the limit of fine cells, the 4-neighbour rule clears the film 46.4 s too late, and the 8-neighbour rule clears it 80.4 s too early.

At the intended clearing time, $D/h$ delays have passed, an integer for each of the three cell widths. The 4-neighbour threshold then lies at the depth $(D/h)hs_4=s_4D$, so a layer of thickness

$$
(1-s_4)D
$$

remains. Its value is 4.02 nm for all three widths.

A film of the same material parallel to the wafer plane has $\mathbf n$ along a grid axis, where $s_4=s_8=1$. Matching the delay to the rate on that flat film therefore gives $\tau=h/F$ for both rules and leaves the sidewall error in place. With delays proportional to the centre distance, the speed ratio on the sidewall is 0.966, and the clearing time in the limit of fine cells is 310.6 s.